Conductance of a Dielectric Breakdown Path with a Parabolic Transverse Bottleneck

**1. Definitions and conventions**

A breakdown path through a gate dielectric is treated as a smooth tube along x, narrowest at x = 0. Its electrons have one isotropic effective mass m, one valley and two spin states. With r the distance from the axis, the Hamiltonian is

H = p²/2m + V0 + ½mω(x)²r².

V0 is the bottom of the band in the path. Near the neck the transverse frequency is

ω(x) = ω0(1 − x²/ℓ² + …),

which defines the narrowing length ℓ. The local radius is a(x) = √(ħ/mω(x)), with a0 = a(0). The equilibrium Fermi level is E_F = 0, e is the positive elementary charge, and I is the magnitude of the current for electrons flowing from left to right.

The result for zero temperature and small voltage is

G = (2e²/h) Σ_N (N+1)/{1 + exp[2πU_N/ħΩ_N]},  (1)

U_N = V0 + (N+1)ħω0,  ħΩ_N = √(2(N+1)) ħω0 a0/ℓ,  (2)

with N = 0, 1, 2, …. It holds for coherent motion, reflectionless reservoirs, gradual narrowing (a0 ≪ ℓ) and energies near the barrier top that controls the current. Write Φ_N = U_N − E_F, Φ = Φ_0 and α_N = 2π/ħΩ_N.

**2. From confinement to a barrier**

At fixed x, r² = y² + z², so the transverse problem is two equal oscillators. Their energies add to

(n_y + ½)ħω + (n_z + ½)ħω = (N+1)ħω,  N = n_y + n_z.

N can be divided between n_y and n_z in N+1 ways, which is the degeneracy in (1).

Let φ(r;x) be a real, normalized transverse mode, and try Ψ = ψ(x)φ(r;x). Projecting the longitudinal second derivative onto φ gives

⟨φ|∂x²(ψφ)⟩ = ψ″ + 2ψ′⟨φ|∂xφ⟩ + ψ⟨φ|∂x²φ⟩.

Differentiating ⟨φ|φ⟩ = 1 once gives ⟨φ|∂xφ⟩ = 0. Differentiating again gives ⟨φ|∂x²φ⟩ = −‖∂xφ‖². The longitudinal equation therefore contains the potential

V0 + (N+1)ħω(x) + (ħ²/2m)‖∂xφ‖².

The last term is evaluated for the lowest mode, φ0 = exp(−r²/2a²)/(a√π). With s = r²/a²,

a ∂φ0/∂a = (s − 1)φ0.

The probability density of s is e^(−s), so the squared norm of this function is

∫₀^∞ (s² − 2s + 1)e^(−s) ds = 2 − 2 + 1 = 1.

Hence ‖∂xφ0‖² = (a′/a)². Since a ∝ ω^(−1/2), a′/a = −ω′/2ω ≈ x/ℓ² near the neck. The correction is ħ²x²/(2mℓ⁴), to be compared with the drop ħω0x²/ℓ² of the subband energy. Using ħ²/m = ħω0a0², their ratio is

a0²/(2ℓ²).

The correction has the opposite sign to the drop and slightly flattens the barrier.

The modes also mix. To see which mode φ0 couples to, set a = 1, f = r² − 1, and measure energy in ħω. Then ∇²f = 4 and 2∇f·∇φ0 = −4r²φ0, so

(−½∇² + ½r²)(fφ0) = fφ0 − ½(4 − 4r²)φ0 = 3fφ0.

This is the axial mode with N = 2, a distance 2ħω above φ0. The first-derivative coupling has size (ħ²/m)(x/ℓ²)k. Near the barrier top, x and 1/k are both of order √(ħ/mΩ_0), so the coupling is of order ħ²/(mℓ²) = ħω0(a0/ℓ)². It is small compared with the gap when a0 ≪ ℓ. Dropping it and the diagonal correction leaves

U_N(x) ≈ U_N − ½mΩ_N²x²,  ½mΩ_N² = (N+1)ħω0/ℓ².  (3)

Multiplying the second relation by 2ħ²/m gives

(ħΩ_N)² = 2(N+1)ħω0·ħ²/(mℓ²) = 2(N+1)(ħω0)²a0²/ℓ²,

which is (2). Inside a uniform tube ω′ = 0 and the subband edge is flat, however strong the confinement. A finite uniform tube between wider reservoirs is still a flat-topped barrier when V0 + ħω0 > E_F, set by the change of confinement at its ends, and the parabolic result does not apply to it. The bottleneck comes from the change of transverse zero-point energy along the path. If the longitudinal mass m_x differs from the transverse mass m, ω0 is unchanged and

(ħΩ_N)² = 2(N+1)ħω0·ħ²/(m_xℓ²).

**3. Transmission of the inverted parabola**

Measure x in √(ħ/mΩ_N), p in √(ħmΩ_N) and energy from U_N in ħΩ_N. The longitudinal Hamiltonian becomes

h_x = ½(p² − x²),  [x,p] = i,  ε = (E − U_N)/ħΩ_N.

Introduce

u = (p + x)/√2,  v = (p − x)/√2.

Then [u,v] = ½([x,p] − [p,x]) = i. Also uv + vu = p² − x², because the mixed products cancel, so h_x = ½(uv + vu).

The equations of motion dx/dt = p and dp/dt = x give du/dt = u and dv/dt = −v. They are linear and hold for the operators as well. Since x = (u − v)/√2, at late times x ≈ u/√2, and the sign of u tells on which side the particle leaves. At early times x ≈ −v/√2, so positive v means arrival from the left.

In the v representation u = i d/dv, and uv = vu + i. Hence

h_x = vu + i/2 = i(v d/dv + ½).

The eigenvalue equation h_x g = εg becomes v dg/dv = (−½ − iε)g. A wave incident from the left alone is therefore

g(v) = v^(−½−iε) for v > 0,  g(v) = 0 for v < 0.

In the u representation v = −i d/du, whose eigenfunctions are exp(iuv). Apart from a constant, the outgoing amplitude is

f(u) = lim_(δ→0+) ∫₀^∞ v^(−½−iε) exp[−(δ − iu)v] dv
  = lim_(δ→0+) Γ(½ − iε)(δ − iu)^(−½+iε).

The integral is the definition of the gamma function when δ − iu is replaced by a positive number, and both sides continue analytically to any argument with positive real part. As δ → 0+, δ − iu approaches |u|exp(−iπ/2) for u > 0 and |u|exp(+iπ/2) for u < 0. Raising these phases to the power −½ + iε gives magnitudes e^(πε/2) and e^(−πε/2), so

|f(u)|²/|f(−u)|² = e^(2πε),  u > 0.

For a normalizable packet with a narrow spread of ε, the dependence on |u| is the same on both sides. This ratio is then the ratio of transmitted to reflected probability, T/R. With T + R = 1,

T_N(E) = 1/{1 + exp[−2π(E − U_N)/ħΩ_N]}.  (4)

At the top T = ½. Far above it T → 1. Far below, with Δ = U_N − E, T ≈ exp(−2πΔ/ħΩ_N). The semiclassical exponent agrees: the curve ħκ = √(2mΔ − m²Ω_N²x²) is half an ellipse with semi-axes √(2mΔ) and √(2Δ/mΩ_N²). Its area is πΔ/Ω_N, and 2∫κdx = 2πΔ/ħΩ_N.

Direct integration of the wave equation at ε = −0.5, −0.2, 0 and 0.3 agrees with (4) to within 4.9×10⁻⁶ in T.

**4. Conductance and its plateaus**

In a long lead of length L, right-moving states are spaced by 2π/L in k. Each occupied state carries current ev/L, with v = (1/ħ)dE/dk. For one spin, the sum over states is

(e/L)Σ_k v → e∫(dk/2π)(1/ħ)(dE/dk) = (e/h)∫dE.

The velocity has cancelled the density of states. Including transmission, spin, degeneracy and the opposite flow from the right reservoir,

I = (2e/h) Σ_N (N+1)∫T_N(E)[f_L(E) − f_R(E)]dE.  (5)

For small V, f_L − f_R ≈ eV(−∂f/∂E). At zero temperature −∂f/∂E is a delta function at E_F, and I/V becomes (1).

When successive tops are well separated compared with ħΩ_N/2π, opening N = 0, then 1, then 2 gives plateaus at 1, 3 and 6 times 2e²/h. The degeneracies rest on axial symmetry and parabolic confinement; an elliptical neck splits the levels.

**5. Finite voltage**

Let the barrier stay rigid while the left Fermi level rises by βeV and the right one falls by (1−β)eV relative to the neck. Here 0 ≤ β ≤ 1. At zero temperature (5) is an integral of T_N between these levels. The derivative of α⁻¹ln{1 + exp[α(E−Φ)]} is T, so

I = (2e/h) Σ_N [(N+1)/α_N] × {ln[1 + exp(α_N(βeV − Φ_N))]
  − ln[1 + exp(−α_N((1−β)eV + Φ_N))]}.  (6)

In code, ln(1 + e^z) should be evaluated as max(z,0) + ln(1 + e^(−|z|)) to avoid overflow. For very small V, (1) avoids subtracting two nearly equal logarithms.

Two limits for β = ½ and N = 0 are useful. If α(Φ − eV/2) ≫ 1, ln(1+y) ≈ y in both terms, and

I ≈ (4e/hα)e^(−αΦ) sinh(αeV/2).

If instead α(eV/2 − Φ) ≫ 1 and the drain term is negligible,

I ≈ (2e/h)(eV/2 − Φ).

The differential conductance is then e²/h, half the quantum, because only half of each voltage increment raises the source level relative to the neck.

For a path that carries one channel, a clearly nonlinear current–voltage curve fixes α and Φ once β is assumed. A linear curve does not: for β = ½ and Φ = 0, (6) gives I = (e²/h)V whatever α is. It does not fix a0, ℓ, m and V0 separately. For assumed m and ℓ, (2) gives

a0 = √2 ħ²/(mℓħΩ_0) = αħ²/(√2πmℓ),

after which V0 = E_F + Φ − ħω0.

**6. Temperature**

At nonzero temperature the linear conductance is the average of (1) over −∂f/∂E. In the deep tunnelling tail T ≈ e^(α(E−Φ)), with α = α_0. Put z = E/k_BT and θ = αk_BT. The thermal factor is

G(T)/G(0) = ∫e^(θz)e^z/(1 + e^z)² dz.

Substitute t = e^z/(1 + e^z). Then dt = e^z dz/(1 + e^z)² and e^z = t/(1−t), so

G(T)/G(0) = ∫₀¹t^θ(1−t)^(−θ)dt = Γ(1+θ)Γ(1−θ) = πθ/sin πθ,  θ < 1.  (7)

Besides αΦ ≫ 1, this requires that few carriers reach the top, (1/θ − 1)αΦ ≫ 1. The divergence at θ = 1 marks k_BT = ħΩ_0/2π, where the thermal tail falls as fast as the transmission rises. The exponential form then fails, and carriers at the barrier top must be included through the full T(E).

**7. A breakdown path in a 3 nm HfO2-based film**

The inputs are round values chosen for illustration: m = 0.5 m0, a0 = 0.35 nm, ℓ = 1 nm and V0 = −1 eV. For this mass ħ²/m = 0.1524 eV nm². Thus

ħω0 = 0.1524/0.35² = 1.244 eV,
Φ = −1 + 1.244 = 0.244 eV,
ħΩ_0 = √2 × 1.244 × 0.35 = 0.616 eV,
α = 2π/0.616 = 10.2 eV⁻¹.

Then αΦ = 2.49 and T_0 = 1/(1 + e^2.49) = 0.077. Multiplication by 2e²/h = 77.48 μS gives

G = 5.93 μS, or 169 kΩ.

The next level lies 1.49 eV above E_F and adds about 4×10⁻⁵ to the sum in (1). The parabola overstates so deep a tail: for the neck of section 8 the share is about 5×10⁻⁷. Either way one channel carries the current. With β = ½, (6) gives 0.61 μA at 0.1 V, 5.45 μA at 0.5 V and 20.4 μA at 1 V. The high-voltage limit gives 77.48 × (0.5 − 0.244) = 19.8 μA at 1 V, close to the full expression.

The conductance depends steeply on radius. At fixed V0, ℓ and m, ħω0 ∝ a0⁻² and α ∝ a0. With one channel,

d ln G/da0 = −(1−T_0)d(αΦ)/da0 = (1−T_0)α(2ħω0 − Φ)/a0.

For the example the parabolic formula gives about 60 nm⁻¹: a widening of 0.01 nm raises G by a factor of roughly e^0.6 ≈ 1.8. For the neck of section 8, coupled modes give a steeper slope, about 70 nm⁻¹, or a factor of about 2. Once V0, ℓ and m are assumed, a current criterion for failure can thus be converted into an estimated critical radius. A lifetime also requires a growth law a0(t), which this transport model does not provide.

**8. Where the parabola works**

The approximations can be examined with a neck that opens into uniform outer tubes:

ω(x)/ω0 = λ + (1−λ)sech²[x/(ℓ√(1−λ))].

Its expansion has the required curvature, 1 − x²/ℓ². For λ = 0.25 the outer radius is 2a0. A coupled-mode scattering calculation for this potential includes mode mixing and assumes neither a parabolic barrier nor adiabatic motion. At fixed V0, ℓ, m and λ it gives:

a0 (nm) | Φ (eV) | G from (1) (μS) | G coupled (μS)
0.30 | +0.693 | 0.180 | 0.057
0.35 | +0.244 | 5.93 | 5.99
0.40 | −0.048 | 49.3 | 55.0
0.45 | −0.247 | 76.0 | 75.8

Widening carries the path from tunnelling to an almost open channel. At 0.40 nm the formula is about 10% below the coupled result. At 0.30 nm it is about three times too large, so for a barrier this far above E_F the curvature at the top no longer fixes G. Part of the reason is that sech²z = 1 − tanh²z ≥ 1 − z²: the flanks of this neck lie above the parabola and lengthen the forbidden region. The true shape of the lowest subband alone gives 0.069 μS at that radius, and adding the diagonal correction gives 0.058 μS. The error depends on the flanks: with the same curvature and λ, a Gaussian neck gives 0.078 μS, a Lorentzian neck 0.026 μS and a parabola cut off at λ 0.21 μS.

The close agreement at 0.35 nm is partly a cancellation. The parabola gives T = 0.0765, the true shape of the lowest subband alone gives 0.0818, and coupling all modes brings the value back to 0.0773. Widening the outer tubes to λ = 0.10 changes it little, to 0.0774. The diagonal correction of section 2 is 6% of the barrier curvature.

The slow-narrowing limit was tested with λ = 0.25. At E = U_0, the transmission in the axially symmetric modes differs from ½ by 0.0235 for ℓ/a0 = 8 and by 0.0092 for ℓ/a0 = 20. At ℓ/a0 = 8 and E − V0 = 2.45ħω0, between the second and third tops, the total transmission is 3.0000, as the degeneracy predicts.

**9. Effects outside the formula**

*Field across the film.* A uniform field F adds a linear term to the barrier. Completing the square,

−½mΩ_0²x² − eFx = −½mΩ_0²(x + eF/mΩ_0²)² + (eF)²/(2mΩ_0²).

The curvature is unchanged, and by (3) the top rises by (eFℓ)²/(4ħω0). One volt across 3 nm is 3.33 MV/cm and raises it by 0.022 eV, lowering the current at 1 V from 20.4 to 18.8 μA. For the rigid barrier, coupled modes give 21.8 μA at this voltage, and about 20 μA with the volt dropped linearly across 3 nm. A uniform field is a mild case, since in a conducting path the voltage can concentrate at the neck. Dropped linearly over 1.5 nm or 1 nm, it lowers the coupled-mode current to about 12 or 8 μA.

*Temperature.* At 398 K the full thermal average of the parabolic formula gives 6.87 μS, 16% above its zero-temperature value. Equation (7), with θ = 0.35, predicts 23%. It overestimates the rise because αΦ = 2.49 is not deep in the tail, and T(E) grows more slowly than its exponential limit. The 16% belongs to the parabola; for the neck of section 8, coupled modes give a rise of about 20%. The crossover is at 1137 K, so operation at 398 K remains on the tunnelling side.

*Mass.* At fixed a0, ℓ and V0, changing the isotropic mass to 0.4 m0 lowers G to 0.83 μS, because ħω0 and hence Φ rise; the accompanying rise of ħΩ_0 offsets only part of this. Since Φ is then 0.56 eV, the value depends on the flanks of the neck: for the neck of section 8, coupled modes give 0.44 μS. Keeping the transverse mass at 0.5 m0 but taking 1.0 m0 along the path gives 2.2 μS in the parabolic formula, because the same barrier is harder to tunnel through; coupled modes for the neck of section 8 give about 1.9 μS.

*A trapped electron.* One electron 1 nm from the neck, in a medium of relative permittivity 20 (roughly that of HfO2), raises the potential energy there by 0.072 eV if electrode screening is ignored. Treated as a rigid shift of the barrier, this lowers G to 2.96 μS. Without screening, capture and release of a single electron would thus switch the current by about a factor of two. Screening matters in so thin a film. If the electron and the neck both lie midway between metal electrodes 3 nm apart, the image charges multiply the shift by 1 + 2Σ_(n≥1) (−1)ⁿ/√(1 + 9n²) ≈ 0.57. The shift is then 0.041 eV, and (1) gives G ≈ 4.0 μS, a fall of about a third.

*Series resistance and the intact film.* A resistance of 1 kΩ in series lowers the example's conductance by 0.6%, but that of one fully open channel by 7%. For the undamaged oxide, take a rectangular barrier of height B = 2 eV, tunnelling mass m_t = 0.2 m0, thickness d = 3 nm and area A = (100 nm)². With unit prefactor in the transmission, summing over transverse wavevectors q gives

G_film = (2e²/h)A∫d²q/(2π)² exp[−2d√(κ² + q²)],  κ² = 2m_tB/ħ².

The result, 2.5×10⁻⁴ μS, is negligible beside the path at low voltage. It scales with area and does not describe high-voltage leakage.

*Comparison with real stacks.* Post-breakdown currents in thin gate oxides vary widely. Roughly, microamperes or less near 1 V belong to the soft regime, and a conductance of order 2e²/h or more to the hard regime. At low voltage the example, with 8% of 2e²/h, lies below the hard regime; its 20 μA at 1 V lies between the two. Its radius is comparable to atomic spacings, so m, V0 and the smooth parabola are effective parameters rather than measured properties of HfO2. Real paths contain discrete defects and charge that can change, which violates the assumption of a fixed smooth potential. The trap estimates, which treat the charge as a rigid shift of the barrier, suggest that one charge 1 nm from the neck lowers G by a third to a half, depending on screening (by roughly 60–70% at 0.6 nm and 10–30% at 2 nm), and the mass estimates show changes of several times. An interfacial SiO2 layer, inelastic scattering and self-heating are also absent, and their effects have not been sized here. Equation (1) is therefore better suited to relating measured curves to an effective barrier than to predicting an absolute current from material constants. The numerical output below lists the main values used here.

Computed values

```
Inputs: a0 0.35 nm, ell 1.0 nm, V0 -1.0 eV, m 0.5 m0
Film thickness 3.0 nm; operating temperature 398 K
Conductance quantum 2e^2/h = 77.481 uS
Transverse quantum hbar w0 = 1.2441 eV
Barrier top Phi = 0.2441 eV; next top = 1.4882 eV
hbar Omega_0 = 0.6158 eV; alpha_0 = 10.204 1/eV
Lowest-channel transmission = 0.07653
Next-level contribution = 4.35e-05
Conductance G = 5.933 uS; resistance = 168.5 kohm
Current at 0.1 V, beta 0.5 = 0.613 uA
Current at 0.5 V, beta 0.5 = 5.450 uA
Current at 1.0 V, beta 0.5 = 20.381 uA
Widening neck: a0 nm, Phi eV, G parabola uS, G coupled uS
  0.30  +0.6933  0.180  0.057
  0.35  +0.2441  5.933  5.985
  0.40  -0.0475  49.294  55.018
  0.45  -0.2474  76.010  75.787
Checks and neglected effects
Parabola vs wave equation, largest error in T = 4.9e-06
Plateau above second level, ell/a0=8: 3.0000 (2e^2/h)
Error in T at top: 0.0235 (ell/a0=8), 0.0092 (20)
Adiabatic curvature correction a0^2/2ell^2 = 0.0612
T: parabola 0.0765, true shape 0.0818
T: all modes coupled 0.0773 (outer w/w0 = 0.25)
T: all modes coupled 0.0774 (outer w/w0 = 0.10)
Current at 1 V, all modes coupled = 21.783 uA
Crossover temperature = 1137 K
theta = 0.3499; tail-law G(T)/G(0) = 1.2340
G at 398 K = 6.869 uS; ratio 1.1577
Mean field at 1 V = 3.33 MV/cm
Tilt raises top: 0.0223 eV; true shape 0.0227 eV
Current at 1 V with tilt = 18.781 uA
G for isotropic mass 0.4 m0 = 0.826 uS
G for longitudinal mass 1.0 m0 = 2.223 uS
Trapped electron at 1.0 nm, eps_r 20
  shift 0.0720 eV; G = 2.964 uS
Series 1 kohm lowers G by 0.59 %
  and lowers one open channel by 7.19 %
Intact film: barrier 2.0 eV, m 0.2 m0, side 100 nm
  tunnelling conductance = 2.52e-04 uS
```
